# Polarizability of Hückel Chains with Equal and Alternating Bonds: a numerical check

```python
"""Static longitudinal polarizability of open Hueckel chains.

Result under test: with equal bonds alpha -> a^2 (N+1)^3 / (12 pi t);
with alternating bonds t(1+delta), t(1-delta), strong bonds at the ends,
alpha becomes linear in N. For small delta the two laws cross at length
sqrt(2)*xi, where xi = a/delta = 2 v/gap, v = 2 t a, gap = 4 t delta.
N: even number of sites and electrons; a: site spacing along the field;
t: mean hopping; delta: alternation. Hartree atomic units throughout.
"""
import numpy as np
from scipy import constants
from scipy.special import ellipe, ellipk

t = 0.1
a = 2.5
delta0 = 0.1


def hamiltonian(n_sites, delta):
    signs = (-1.0) ** np.arange(n_sites - 1)
    hops = -t * (1.0 + delta * signs)
    return np.diag(hops, 1) + np.diag(hops, -1)


def positions(n_sites):
    return a * (np.arange(n_sites) - 0.5 * (n_sites - 1))


def polarizability(n_sites, delta):
    """Sum over states, two electrons in each occupied orbital."""
    energy, orb = np.linalg.eigh(hamiltonian(n_sites, delta))
    half = n_sites // 2
    x_ib = orb[:, :half].T @ (positions(n_sites)[:, None] * orb[:, half:])
    gaps = energy[None, half:] - energy[:half, None]
    return 4.0 * np.sum(x_ib**2 / gaps)


def dipole(n_sites, delta, field):
    x = positions(n_sites)
    _, orb = np.linalg.eigh(hamiltonian(n_sites, delta) + field * np.diag(x))
    density = 2.0 * np.sum(orb[:, : n_sites // 2] ** 2, axis=1)
    return -np.dot(density, x)


def bulk_cell(delta):
    """Polarizability per two-site cell of the infinite alternating chain."""
    m = 1.0 - delta**2
    bracket = 2.0 * (1.0 + delta**2) * ellipe(m) - delta**2 * ellipk(m)
    return a**2 * bracket / (6.0 * np.pi * t * delta**2)


def cubic_law(n_sites):
    return a**2 * (n_sites + 1) ** 3 / (12.0 * np.pi * t)


# Sum over states against the dipole induced by a small finite field.
field = 1.0e-6
for d in (0.0, delta0):
    induced = (dipole(20, d, field) - dipole(20, d, -field)) / (2 * field)
    assert np.isclose(induced, polarizability(20, d), rtol=1e-4)

# Position matrix elements of the equal-bond chain.
n_small = 10
M = n_small + 1
_, orb = np.linalg.eigh(hamiltonian(n_small, 0.0))
x_num = orb.T @ np.diag(positions(n_small)) @ orb
for k in range(1, M):
    for l in range(1, M):
        if k == l:
            continue
        formula = 0.0
        if (k - l) % 2:
            plus = np.sin((k + l) * np.pi / (2 * M)) ** -2
            minus = np.sin((k - l) * np.pi / (2 * M)) ** -2
            formula = a * (plus - minus) / (2 * M)
        assert np.isclose(abs(x_num[k - 1, l - 1]), abs(formula), atol=1e-10)

# Cubic law for equal bonds, and the gap of the alternating chain.
cubic_ratio = polarizability(400, 0.0) / cubic_law(400)
assert abs(cubic_ratio - 1.0) < 1e-3
levels = np.linalg.eigvalsh(hamiltonian(400, delta0))
gap_long = levels[200] - levels[199]
gap = 4 * t * delta0
assert np.isclose(gap_long, gap, rtol=1e-2)

# Increment per added cell of a long open chain against the bulk formula.
for d in (0.1, 0.2, 0.5):
    step = polarizability(202, d) - polarizability(200, d)
    assert np.isclose(step, bulk_cell(d), rtol=1e-6)
small_delta_ratio = bulk_cell(0.01) * 3 * np.pi * t * 0.01**2 / a**2
assert abs(small_delta_ratio - 1.0) < 2e-3

# Site response matrix: sum rule, distance form, and exponential decay.
n_chi, d_chi = 160, 0.2
energy, orb = np.linalg.eigh(hamiltonian(n_chi, d_chi))
half = n_chi // 2
pairs = (orb[:, :half, None] * orb[:, None, half:]).reshape(n_chi, -1)
gaps = (energy[None, half:] - energy[:half, None]).ravel()
chi = 4.0 * (pairs / gaps) @ pairs.T
x = positions(n_chi)
assert np.max(np.abs(chi.sum(axis=1))) < 1e-9
alpha_dist = -0.5 * np.sum((x[:, None] - x[None, :]) ** 2 * chi)
assert np.isclose(alpha_dist, polarizability(n_chi, d_chi), rtol=1e-8)
start, r = 60, 41
decay = chi[start, start + r + 2] / chi[start, start + r]
decay *= np.sqrt((r + 2) / r)
rate_num = -0.5 * np.log(decay)
rate_formula = 2 * np.arctanh(d_chi)
assert np.isclose(rate_num, rate_formula, rtol=1e-2)

# One scaling function of length/xi: same ratio, different chain lengths.
velocity = 2 * t * a


def scaled_alpha(n_sites, u):
    length = (n_sites + 1) * a
    return polarizability(n_sites, u / (n_sites + 1)) * velocity / length**3


collapse = []
for u in (0.5, np.sqrt(2.0), 4.0):
    short, long = scaled_alpha(100, u), scaled_alpha(400, u)
    assert np.isclose(short, long, rtol=1e-2)
    collapse.append((u, short, long))
phi_large = scaled_alpha(1000, 40.0) * 3 * np.pi * 40.0**2
assert abs(phi_large - 1.0) < 0.1  # end correction falls as xi/length


def saturation_length(delta, level=0.9):
    """Length/a where the increment per cell first reaches level*bulk."""
    target = level * bulk_cell(delta)
    n, old_alpha, old_step = 2, polarizability(2, delta), 0.0
    while n < 600:
        new_alpha = polarizability(n + 2, delta)
        step = new_alpha - old_alpha
        if step >= target:
            return n + 2 * (target - old_step) / (step - old_step)
        n, old_alpha, old_step = n + 2, new_alpha, step
    raise RuntimeError("saturation not reached")


sat = [(d, saturation_length(d)) for d in (0.025, 0.05, 0.1)]
products = np.array([d * length for d, length in sat])
assert np.ptp(products) / products.mean() < 0.05

# Weak end bonds: nearly degenerate end states and a huge response.
weak_n = 40
alpha_weak = polarizability(weak_n, -0.2)
weak_levels = np.linalg.eigvalsh(hamiltonian(weak_n, -0.2))
weak_split = weak_levels[weak_n // 2] - weak_levels[weak_n // 2 - 1]
assert alpha_weak > 10 * polarizability(weak_n, 0.0)
assert weak_split < 0.05 * 4 * t * 0.2

# Worked example.
sizes = [2, 4, 8, 16, 32, 64, 128, 256]
equal = np.array([polarizability(n, 0.0) for n in sizes])
altern = np.array([polarizability(n, delta0) for n in sizes])
p_equal = np.log2(equal[1:] / equal[:-1])
p_alt = np.log2(altern[1:] / altern[:-1])
assert p_equal[-1] > 2.9 and abs(p_alt[-1] - 1.0) < 0.1
cell = bulk_cell(delta0)
xi = a / delta0
cross = np.sqrt(2.0) * xi
bohr = constants.physical_constants["Bohr radius"][0]
hartree_ev = constants.physical_constants["Hartree energy in eV"][0]

print(f"t = {t} hartree, a = {a} bohr, delta = {delta0}")
print(f"t1, t2 = {t*(1+delta0):.3f}, {t*(1-delta0):.3f} hartree")
print(f"bulk gap = {gap:.4f} hartree = {gap*hartree_ev:.3f} eV")
print(f"gap of 400-site chain = {gap_long:.5f} hartree")
print(f"velocity v = {velocity:.3f} a.u.")
print(f"xi = {xi:.2f} bohr; 2v/gap = {2*velocity/gap:.2f} bohr")
print(f"crossover sqrt(2) xi = {cross:.2f} bohr = {cross*bohr*1e9:.3f} nm")
print(f"crossover in spacings = {cross/a:.2f}")
print(f"bulk alpha per cell = {cell:.2f} bohr^3 "
      f"= {cell*(bohr*1e10)**3:.2f} angstrom^3")
print(f"small-delta alpha per cell = "
      f"{a**2/(3*np.pi*t*delta0**2):.2f} bohr^3")
print("N, alpha equal, alpha alternating (bohr^3), "
      "equal/cubic law, alternating/bulk linear law")
for n, e, b in zip(sizes, equal, altern):
    print(f"{n:4d} {e:14.2f} {b:12.2f} {e/cubic_law(n):8.4f} "
          f"{b/(0.5*n*cell):8.4f}")
print("doubling N -> 2N: exponent equal, exponent alternating")
for n, pe, pa in zip(sizes[:-1], p_equal, p_alt):
    print(f"{n:4d} -> {2*n:4d}: {pe:.3f} {pa:.3f}")
print(f"equal bonds, N = 400: alpha/cubic law = {cubic_ratio:.6f}")
print("L/xi, alpha v/L^3 for N = 100 and N = 400 (dimensionless)")
for u, short, long in collapse:
    print(f"{u:.4f} {short:.6f} {long:.6f}")
print(f"limit L/xi -> 0: 1/(6 pi) = {1/(6*np.pi):.6f}")
print(f"L/xi = 40: alpha/(L xi^2/(3 pi v)) = {phi_large:.4f}")
print("delta, length/a at 90% of bulk increment, length/xi")
for d, length in sat:
    print(f"{d:.3f} {length:.2f} {d*length:.3f}")
print(f"response decay per site, delta = {d_chi}: numerical "
      f"{rate_num:.4f}, 2 artanh(delta) {rate_formula:.4f}")
print(f"N = {weak_n}, |delta| = 0.2, strong ends: alpha = "
      f"{polarizability(weak_n, 0.2):.2f} bohr^3")
print(f"same, weak ends: alpha = {alpha_weak:.4e} bohr^3, "
      f"end-state splitting = {weak_split:.3e} hartree")
print(f"same N, equal bonds: alpha = "
      f"{polarizability(weak_n, 0.0):.2f} bohr^3")
print("checks complete")
```

Output:

```
t = 0.1 hartree, a = 2.5 bohr, delta = 0.1
t1, t2 = 0.110, 0.090 hartree
bulk gap = 0.0400 hartree = 1.088 eV
gap of 400-site chain = 0.04012 hartree
velocity v = 0.500 a.u.
xi = 25.00 bohr; 2v/gap = 25.00 bohr
crossover sqrt(2) xi = 35.36 bohr = 1.871 nm
crossover in spacings = 14.14
bulk alpha per cell = 668.24 bohr^3 = 99.02 angstrom^3
small-delta alpha per cell = 663.15 bohr^3
N, alpha equal, alpha alternating (bohr^3), equal/cubic law, alternating/bulk linear law
   2          31.25        28.41   0.6981   0.0425
   4         181.68       131.80   0.8767   0.0986
   8        1159.71       600.99   0.9596   0.2248
  16        8050.49      2382.93   0.9884   0.4458
  32       59393.31      7344.19   0.9969   0.6869
  64      454924.43     18004.04   0.9992   0.8420
 128     3558189.90     39387.45   0.9998   0.9210
 256    28140114.08     82154.52   0.9999   0.9605
doubling N -> 2N: exponent equal, exponent alternating
   2 ->    4: 2.539 2.214
   4 ->    8: 2.674 2.189
   8 ->   16: 2.795 1.987
  16 ->   32: 2.883 1.624
  32 ->   64: 2.937 1.294
  64 ->  128: 2.967 1.129
 128 ->  256: 2.983 1.061
equal bonds, N = 400: alpha/cubic law = 0.999979
L/xi, alpha v/L^3 for N = 100 and N = 400 (dimensionless)
0.5000 0.035578 0.035583
1.4142 0.018471 0.018468
4.0000 0.004792 0.004786
limit L/xi -> 0: 1/(6 pi) = 0.053052
L/xi = 40: alpha/(L xi^2/(3 pi v)) = 0.9733
delta, length/a at 90% of bulk increment, length/xi
0.025 85.99 2.150
0.050 42.98 2.149
0.100 21.44 2.144
response decay per site, delta = 0.2: numerical 0.4053, 2 artanh(delta) 0.4055
N = 40, |delta| = 0.2, strong ends: alpha = 3040.29 bohr^3
same, weak ends: alpha = 1.9978e+08 bohr^3, end-state splitting = 4.010e-05 hartree
same N, equal bonds: alpha = 114030.99 bohr^3
checks complete
```
